\section*{Intracollisional field effect in intervalley phonon emission}

\subsection*{Problem}

An electron of charge $-e$ (with $e>0$) moves in a model many-valley semiconductor in a uniform, constant field $\mathbf E$. Valleys 1 and 2 have their minima at $\mathbf K_1$ and $\mathbf K_2$, with equal minimum energies and the same isotropic, parabolic mass $m$. The electron leaves valley 1 for valley 2 by emitting a phonon of energy $\hbar\omega$, and the process adds the wave vector $\mathbf q$ to the electron. The vectors $\mathbf E$, $\mathbf q$, $\mathbf K_2-\mathbf K_1$ and the electron's wave vector all lie along one axis. The positive direction is that of $\mathbf q$.

The field strength is given, and the other data are assumed parameters of the model:

\begin{center}
\begin{tabular}{lll}
Quantity & Value & Status\\ \hline
field strength $E$ & 500 kV/cm & given\\
effective mass $m$ & 0.3 $m_e$ & assumed\\
zone-edge wave vector $q$ & 10 nm$^{-1}$ & assumed\\
valley separation $K_2-K_1$ & 8 nm$^{-1}$ & assumed\\
phonon energy $\hbar\omega$ & 60 meV & assumed\\
collisional half-width $\Gamma$ & 20 meV & assumed
\end{tabular}
\end{center}

The field accelerates the electron within each valley and causes no transition between valleys. The phonon coupling $V$ is weak and constant in time. The coherence between the initial and the final path decays as $e^{-\Gamma s/\hbar}$ over a time $s$.

\begin{enumerate}
\item[(a)] Derive the kernel $K(D)$ that replaces $\pi\delta(D)$ in the golden rule, where $D$ is the energy mismatch at the time $t$ at which the collision is completed. Identify the wave vector that enters the field term. [5 marks]
\item[(b)] Express $K$ in closed form. Find its zero-field limit, its behaviour under reversal of the field, and its area. [5 marks]
\item[(c)] Find the skew of $K$ to first order in the field. [3 marks]
\item[(d)] Calculate the energy scale and the time scale of the field effect, and the state that satisfies $D=0$. [3 marks]
\item[(e)] Tabulate $K$ for both field directions. Find the position and the full width at half maximum of its main peak. [4 marks]
\item[(f)] At what field does the energy scale of the field effect equal $\Gamma$? [2 marks]
\end{enumerate}

\subsection*{Solution}

\paragraph{(a) The kernel.}
Between phonon events the wave vector obeys $\hbar\,d\mathbf k/dt=-e\mathbf E$. The initial path $\mathbf k(t')$ and the final path $\mathbf k(t')+\mathbf q$ therefore shift together. Let $\Delta(t')$ be the energy of the final electron state plus that of the emitted phonon, minus the energy of the initial electron state. First-order perturbation theory gives the amplitude
\begin{equation}
c(t)=-\frac{i}{\hbar}\int_{t_0}^{t}dt'\,V e^{i\varphi(t')},\qquad
\frac{d\varphi}{dt'}=\frac{\Delta(t')}{\hbar}.
\end{equation}
Differentiation of $|c|^2$ gives $2\,\mathrm{Re}\,(c^*\dot c)$. With $t'=t-s$,
\begin{equation}
\frac{d|c|^2}{dt}=\frac{2|V|^2}{\hbar^2}\,\mathrm{Re}\int_0^{t-t_0}ds\,
\exp\!\left[\frac{i}{\hbar}\int_0^{s}ds'\,\Delta(t-s')\right].
\end{equation}
The premise of decaying coherence inserts $e^{-\Gamma s/\hbar}$ into the integrand, and the start is moved to $t_0\to-\infty$.

The mismatch follows from the two valley energies. Write $\boldsymbol\kappa=\mathbf k-\mathbf K_1$ for the initial wave vector measured from its own valley minimum. The final wave vector, measured from the minimum of valley 2, is
\begin{equation}
\mathbf k+\mathbf q-\mathbf K_2=\boldsymbol\kappa+\mathbf Q,\qquad
\mathbf Q=\mathbf q-(\mathbf K_2-\mathbf K_1).
\end{equation}
Hence
\begin{equation}
\Delta=\frac{\hbar^2}{2m}\left[(\boldsymbol\kappa+\mathbf Q)^2-\kappa^2\right]+\hbar\omega
=\frac{\hbar^2}{2m}\left(2\boldsymbol\kappa\cdot\mathbf Q+Q^2\right)+\hbar\omega .
\end{equation}
At the earlier time $t-s$ the electron had $\boldsymbol\kappa(t-s)=\boldsymbol\kappa(t)+e\mathbf E s/\hbar$, so that
\begin{equation}
\Delta(t-s)=D+\frac{\hbar e\,\mathbf E\cdot\mathbf Q}{m}\,s,\qquad D=\Delta(t).
\label{eq:history}
\end{equation}
Integration over the history gives the rate $(2|V|^2/\hbar)K(D)$ with
\begin{equation}
K(D)=\mathrm{Re}\,\frac1\hbar\int_0^\infty ds\,
\exp\!\left[\frac{iDs}{\hbar}+\frac{ie\,\mathbf E\cdot\mathbf Q\,s^2}{2m}-\frac{\Gamma s}{\hbar}\right].
\label{eq:kernel}
\end{equation}
The field term contains $\mathbf Q$, the change of the valley-relative wave vector, and not the full phonon wave vector $\mathbf q$. The reason is that the mismatch drifts at the rate set by the force and the difference of the two group velocities, and this difference is $\hbar\mathbf Q/m$.

\paragraph{(b) Closed form, limits and area.}
Define
\begin{equation}
W=\hbar\sqrt{\frac{e|\mathbf E\cdot\mathbf Q|}{2m}},\quad
\sigma=\mathrm{sgn}(\mathbf E\cdot\mathbf Q),\quad
x=\frac DW,\quad g=\frac\Gamma W,\quad z=x+ig .
\end{equation}
The quantity $e|\mathbf E\cdot\mathbf Q|/m$ has the unit $\mathrm{N\,m^{-1}\,kg^{-1}}=\mathrm{s^{-2}}$, so $W$ is an energy. With $u=Ws/\hbar$ and $\sigma=+1$,
\begin{equation}
K_+(D)=\frac1W\,\mathrm{Re}\,\Phi(z),\qquad
\Phi(z)=\int_0^\infty du\,e^{izu+iu^2}.
\end{equation}
Rotate the path to $u=e^{i\pi/4}r$. On the connecting arc $u=Re^{i\theta}$, with $0\le\theta\le\pi/4$ and $R>|x|$, the modulus of the integrand is at most $e^{-gR/\sqrt2}$. The arc therefore contributes nothing as $R\to\infty$. On the rotated path the integral is Gaussian:
\begin{equation}
\Phi(z)=e^{i\pi/4}\int_0^\infty dr\,e^{-r^2-br}
=\frac{\sqrt\pi}{2}\,e^{i\pi/4-iz^2/4}\,
\mathrm{erfc}\!\left(\frac{e^{-i\pi/4}z}{2}\right),\quad b=e^{-i\pi/4}z .
\label{eq:closed}
\end{equation}
This is a Fresnel integral with a complex argument.

\emph{Zero field.} For fixed $\Gamma>0$ the integrand of \eqref{eq:kernel} is bounded by $e^{-\Gamma s/\hbar}$, so the limit $E\to0$ may be taken under the integral:
\begin{equation}
K(D)\to\frac{\Gamma}{D^2+\Gamma^2}.
\end{equation}
This is a Lorentzian of half-width $\Gamma$. If $\Gamma\to0$ is taken next, it becomes $\pi\delta(D)$, and the rate becomes the golden-rule value $(2\pi/\hbar)|V|^2\delta(D)$.

\emph{Field reversal.} Reversal changes the sign of the $s^2$ term at fixed $\mathbf Q$. Complex conjugation leaves the real part unchanged, which gives
\begin{equation}
K_-(D)=K_+(-D).
\end{equation}

\emph{Area.} Integration of \eqref{eq:kernel} over $-L<D<L$ produces the factor $2\sin(Ls/\hbar)/s$. As $L\to\infty$, Dirichlet's integral selects the remaining exponential at $s=0$, where it equals 1. Therefore
\begin{equation}
\lim_{L\to\infty}\int_{-L}^{L}K(D)\,dD=\pi .
\end{equation}
The field redistributes the kernel over $D$ and leaves its area unchanged.

\emph{Oscillating side.} The identity $\mathrm{erfc}(w)=2-\mathrm{erfc}(-w)$ turns \eqref{eq:closed} into
\begin{equation}
\Phi(z)=\sqrt\pi\,e^{i\pi/4-iz^2/4}-\Phi(-z).
\end{equation}
For $x<0$ the first term has the modulus $\sqrt\pi\,e^{-g|x|/2}$. In energy units its envelope falls as $\exp[-\Gamma|D|/(2W^2)]$. The damping $\Gamma$ is thus what makes these oscillations decay.

\paragraph{(c) Skew at weak field.}
Expand the field exponential in \eqref{eq:kernel} to first order in $W^2$ at fixed $\Gamma>0$. The integral $\int_0^\infty s^2e^{-ps}ds=2/p^3$, with $p=(\Gamma-iD)/\hbar$, gives
\begin{equation}
K(D)=\frac{\Gamma}{D^2+\Gamma^2}
-2\sigma W^2\,\frac{D(3\Gamma^2-D^2)}{(D^2+\Gamma^2)^3}+O(W^4).
\end{equation}
The correction is odd in $D$ and changes sign with $\mathbf E\cdot\mathbf Q$. Near $D=0$ the slope is $-2D/\Gamma^3-6\sigma W^2/\Gamma^4$ to the order needed, so the maximum moves to
\begin{equation}
D_{\max}=-\frac{3\sigma W^2}{\Gamma}+O(W^4).
\end{equation}

\paragraph{(d) Scales and resonant state.}
The valley-relative transfer is
\begin{equation}
Q=q-(K_2-K_1)=(10-8)\ \mathrm{nm^{-1}}=2\ \mathrm{nm^{-1}} .
\end{equation}
The force is $eE=0.0500$ eV/nm. For $\mathbf E$ parallel to $\mathbf Q$,
\begin{equation}
\frac{eEQ}{2m}=0.0293\ \mathrm{fs^{-2}},\qquad
W=\hbar\sqrt{\frac{eEQ}{2m}}=113\ \mathrm{meV}.
\end{equation}
The corresponding time is $\tau=\hbar/W=5.84$ fs, and the damping ratio is $g=\Gamma/W=0.177$. In this model $W$ exceeds the phonon energy. Had $q$ been inserted in place of $Q$, the energy scale would have come out too large by the factor $\sqrt{q/Q}=2.24$.

The condition $D=0$ gives the resonant initial wave vector
\begin{equation}
\kappa_0=-\frac Q2-\frac{m\omega}{\hbar Q}=-1.12\ \mathrm{nm^{-1}} .
\end{equation}
The initial and final kinetic energies are
\begin{equation}
\frac{\hbar^2\kappa_0^2}{2m}=159\ \mathrm{meV},\qquad
\frac{\hbar^2(\kappa_0+Q)^2}{2m}=98.8\ \mathrm{meV},
\end{equation}
and their difference is the phonon energy of 60 meV. The electron reverses its direction of motion in this transition. At fixed $Q$, a different initial state has the mismatch $D=\hbar^2Q(\kappa-\kappa_0)/m$.

\paragraph{(e) Kernel at the given field.}
Equation \eqref{eq:closed} supplies the third column below, and the mirror rule supplies the fourth. The last column is the zero-field Lorentzian with the same $\Gamma$. All kernel values are in eV$^{-1}$, and $W$ is the value found in part (d).

\begin{center}
\begin{tabular}{rrrrr}
$D/W$ & $D$ (meV) & $\mathbf E\cdot\mathbf Q>0$ & $\mathbf E\cdot\mathbf Q<0$ & $E=0$\\ \hline
$-4$ & −451 & −11.2 & 0.321 & 0.0982\\
$-2$ & −225 & 12.1 & 1.20 & 0.391\\
$-1$ & −113 & 10.2 & 2.59 & 1.53\\
$0$ & 0 & 5.52 & 5.52 & 50\\
$1$ & 113 & 2.59 & 10.2 & 1.53\\
$2$ & 225 & 1.20 & 12.1 & 0.391\\
$4$ & 451 & 0.321 & −11.2 & 0.0982
\end{tabular}
\end{center}

For $\mathbf E\cdot\mathbf Q>0$ the kernel is negative at $D=-4W$. It therefore cannot be read as a probability density in $D$. A negative value of $d|c|^2/dt$ means that amplitude returns from the final path to the initial one.

The main peak is the maximum between $D=-3W$ and $D=0$. To locate it, integrate the derivative of $e^{izu+iu^2}$ from $u=0$ to infinity:
\begin{equation}
-1=iz\Phi+2\Phi',\qquad\text{so}\qquad \Phi'(z)=-\tfrac12\left(1+iz\Phi\right).
\end{equation}
A stationary point of $K_+$ satisfies $\mathrm{Re}(1+iz\Phi)=0$. The numerical root is $x_p=-1.76$, which gives
\begin{equation}
D_p=x_pW=-198\ \mathrm{meV},\qquad
K_+(D_p)=12.4\ \mathrm{eV^{-1}}.
\end{equation}
The half-maximum points are $x=-2.68$ and $x=-0.166$. The full width at half maximum is therefore
\begin{equation}
\delta D=2.52\,W=283\ \mathrm{meV},
\end{equation}
against $2\Gamma=40$ meV at zero field. For the reversed field the peak has the same height and width and lies at $-D_p=198$ meV.

The sign of the shift follows from \eqref{eq:history}. For $\sigma=+1$ the mismatch was zero at the earlier time $t-s_p$, with
\begin{equation}
s_p=-\frac{\hbar D_p}{2W^2}=5.14\ \mathrm{fs}.
\end{equation}
At completion the peak state has $\kappa=-1.51\ \mathrm{nm^{-1}}$. A time $s_p$ earlier, the same electron passed through the resonant value $\kappa_0$.

\paragraph{(f) Crossover field.}
Setting $W=\Gamma$ gives
\begin{equation}
E_c=\frac{2m\Gamma^2}{\hbar^2eQ}=15.7\ \mathrm{kV/cm}.
\end{equation}
Since $W\propto\sqrt E$ at fixed $Q$, the ratio at the given field is $W/\Gamma=\sqrt{E/E_c}=5.63$.